# Why Parallel Molecular and Atomic Oxidation Gives Fractional Pressure Exponents: test program

```python
# RESULT UNDER TEST: parallel oxidation of silicon by O2 and by O atoms in
# dissociation equilibrium gives R = a*q + b*sqrt(q), local pressure exponent
# n = dlnR/dlnp = (1+f)/2, with f the molecular share of the growth rate.
# q = p/(760 Torr); R, a, b in nm/min; energies in eV; temperatures in K.
# The atom pool u is scaled to its equilibrium value at 760 Torr.
# phi = (consumption of an equilibrium pool)/(dissociation supply).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, linprog

a, b = 0.2, 0.1                    # chosen channel rates at 760 Torr
T = 1173.15
kB = const.k / const.e             # eV/K
pressures = np.array([7.6, 76.0, 760.0])
qs = pressures / 760.0


def rate(q):
    return a*q + b*np.sqrt(q)


def share(q):
    return a*q / rate(q)


def exponent(q):
    return 0.5 + 0.5*share(q)


def pool(q, phi760):
    """Steady atom pool from time integration of the mass-action kinetics."""
    supply, loss = 1.0/phi760, 1.0
    relaxation = np.sqrt(loss**2 + 4*supply**2*q)
    sol = solve_ivp(lambda t, u: supply*(q - u**2) - loss*u,
                    (0, 40/relaxation), [0.0], method="Radau",
                    jac=lambda t, u: [[-2*supply*u[0] - loss]],
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


def log_slope(func, q, h=0.02):
    return (np.log(func(q*np.exp(h))) - np.log(func(q*np.exp(-h))))/(2*h)


# Kinetic simulation with fast exchange against the exponent formula
def kinetic_rate(q):
    return a*q + b*pool(q, 1e-6)


for q in qs:
    assert abs(log_slope(kinetic_rate, q) - exponent(q)) < 2e-4
simulated = np.array([kinetic_rate(q) for q in qs])
fit_a, fit_b = np.polyfit(np.sqrt(qs), simulated/np.sqrt(qs), 1)
assert abs(fit_a/a - 1) < 1e-3 and abs(fit_b/b - 1) < 1e-3

# Finite exchange speed: exponent of the atomic channel alone
for phi in (0.01, 0.3, 3.0, 100.0):
    for q in (0.01, 1.0):
        y = pool(q, phi)/np.sqrt(q)
        slope = log_slope(lambda z: pool(z, phi), q)
        assert abs(slope - 1/(1 + y*y)) < 3e-4

# Shape of the log-log curve
q_star = (b/a)**2
u_grid = np.linspace(-8, 8, 1601)
log_rate = np.log(rate(q_star*np.exp(u_grid)))
cosh_form = np.log(rate(q_star)) + 0.75*u_grid + np.log(np.cosh(u_grid/4))
assert np.max(abs(log_rate - cosh_form)) < 1e-12
step = u_grid[1] - u_grid[0]
curvature = np.diff(log_rate, 2)/step**2
f_grid = share(q_star*np.exp(u_grid[1:-1]))
assert np.max(abs(curvature - f_grid*(1 - f_grid)/4)) < 1e-5
assert abs(curvature.max() - 1/16) < 1e-5

# Best single power law over the example range (minimax fit of ln R)
x = np.linspace(np.log(qs[0]), np.log(qs[-1]), 401)
lnR = np.log(rate(np.exp(x)))
one = np.ones_like(x)
A = np.vstack([np.column_stack([one, x, -one]),
               np.column_stack([-one, -x, -one])])
fit = linprog([0, 0, 1], A_ub=A, b_ub=np.concatenate([lnR, -lnR]),
              bounds=[(None, None), (None, None), (0, None)])
assert fit.success
misfit = fit.x[2]
misfit_bound = (x[-1] - x[0])**2/256
average_n = np.log(rate(qs[-1])/rate(qs[0]))/np.log(qs[-1]/qs[0])
assert misfit <= misfit_bound
assert abs(fit.x[1] - average_n) < 1e-3
decade_n = np.diff(np.log(rate(qs)))/np.log(10)

# Langmuir saturation with the same two-decade average exponent


def langmuir(q, K):
    return K*q/(1 + K*q)


K_lang = brentq(lambda K: np.log(langmuir(1.0, K)/langmuir(0.01, K))
                / np.log(100) - average_n, 1e-6, 1e6)
lang_n = np.diff(np.log(langmuir(qs, K_lang)))/np.log(10)
assert decade_n[1] > decade_n[0] and lang_n[1] < lang_n[0]

# Gas-phase O2 = 2 O equilibrium from partition functions
D0, vib_cm, B_cm = 5.12, 1580.0, 1.44        # rounded molecular data
cm_eV = const.h*const.c*100/const.e
atom_g = np.array([5.0, 3.0, 1.0])
atom_E = np.array([0.0, 158.0, 227.0])*cm_eV
J = np.arange(1, 301, 2)
rot_g = 2*J + 1
rot_E = B_cm*cm_eV*(J*(J + 1) - 2)
m_O = 15.999*const.atomic_mass


def translational(m, temp):
    return (2*np.pi*m*const.k*temp/const.h**2)**1.5


def gas_K(temp):
    """Equilibrium constant p_O^2/p_O2 in Pa."""
    kt = kB*temp
    zO = translational(m_O, temp)*np.sum(atom_g*np.exp(-atom_E/kt))
    zrot = np.sum(rot_g*np.exp(-rot_E/kt))
    zvib = 1/(1 - np.exp(-vib_cm*cm_eV/kt))
    zO2 = 3*translational(2*m_O, temp)*zrot*zvib
    return const.k*temp*zO**2/zO2*np.exp(-D0/kt)


def atom_flux(p_pa, temp):
    """Impingement of equilibrium O atoms, 1/(cm2 s)."""
    p_atom = np.sqrt(gas_K(temp)*p_pa)
    return p_atom/np.sqrt(2*np.pi*m_O*const.k*temp)*1e-4


kT = kB*T
w = atom_g*np.exp(-atom_E/kT)
E_electronic = np.sum(w*atom_E)/np.sum(w)
hv = vib_cm*cm_eV
enthalpy = (D0 + 2*(2.5*kT + E_electronic)
            - (3.5*kT + hv/(np.exp(hv/kT) - 1)))
beta, db = 1/kT, 1e-3/kT
E_flux = -(np.log(atom_flux(101325., 1/(kB*(beta + db))))
           - np.log(atom_flux(101325., 1/(kB*(beta - db)))))/(2*db)
assert abs(E_flux - (enthalpy/2 - kT/2)) < 1e-3

# Atom demand of the atomic channel and the gas column that could feed it
density = 2.2                                # g/cm3, rough amorphous SiO2
N_oxide = density/60.08*const.N_A            # SiO2 units per cm3
k_rec = 1e-33                                # cm6/s, rough and generous
p_pa = qs*101325.0
p_atom = np.sqrt(gas_K(T)*p_pa)
demand = 2*N_oxide*b*np.sqrt(qs)*1e-7/60
flux = atom_flux(p_pa, T)
n_gas = p_pa/(const.k*T)*1e-6
n_atom = p_atom/(const.k*T)*1e-6
column_m = demand/(2*k_rec*n_gas*n_atom**2)/100
assert np.all(p_atom/p_pa < 1e-4)            # O2 pressure is undepleted
assert np.all(flux > demand)                 # arrival alone is sufficient
assert np.all(column_m > 10)                 # gas-phase renewal is not

# Temperature trend of the exponent at 760 Torr
E_mol, E_low = 2.0, 1.5


def rate_T(q, temp, E_atom):
    shift = 1/(kB*temp) - 1/(kB*T)
    return (a*q*np.exp(-E_mol*shift) + b*np.sqrt(q)*np.exp(-E_atom*shift))


def n_T(temp, E_atom):
    return log_slope(lambda q: rate_T(q, temp, E_atom), 1.0)


for E_atom in (E_low, E_flux):
    numeric = (n_T(T + 1, E_atom) - n_T(T - 1, E_atom))/2
    f1 = share(1.0)
    formula = f1*(1 - f1)*(E_mol - E_atom)/(2*kB*T**2)
    assert abs(numeric/formula - 1) < 0.01

# Neglected O2 drop across the film; atoms equilibrate at the interface
B_par, thickness = 70.0, 3.0                 # nm2/min (rough), nm
transport = B_par/2


def interface_fraction(q, film):
    return brentq(lambda s: s - 1 + rate(q*s)*film/(transport*q),
                  1e-12, 1.0, xtol=1e-14)


thin = 0.01
for q in qs:
    change = np.log(rate(q*interface_fraction(q, thin))/rate(q))
    first_order = -exponent(q)*rate(q)*thin/(transport*q)
    assert abs(change/first_order - 1) < 0.01
fractions = np.array([interface_fraction(q, thickness) for q in qs])
film_rates = rate(qs*fractions)
film_n = np.log(film_rates[-1]/film_rates[0])/np.log(100)

# Neglected finite exchange and trace water
phi_example = 0.01
slow = np.array([a*q + b*pool(q, phi_example) for q in qs])
slow_n = np.log(slow[-1]/slow[0])/np.log(100)
y_low = pool(qs[0], phi_example)/np.sqrt(qs[0])
wet_rate, water_torr = 3.0, 0.0076           # nm/min at 760 Torr (rough)
water_growth = wet_rate*water_torr/760
water_n = np.log((rate(1.0) + water_growth)
                 / (rate(0.01) + water_growth))/np.log(100)

print(f"Temperature: {T:.2f} K = {T-273.15:.0f} C")
print(f"Molecular, atomic rate at 760 Torr: {a:.2f}, {b:.2f} nm/min")
for p, q in zip(pressures, qs):
    print(f"p={p:.1f} Torr: molecular {a*q:.4f}, atomic "
          f"{b*np.sqrt(q):.4f}, total {rate(q):.4f} nm/min")
    print(f"  molecular share {share(q):.3f}, exponent {exponent(q):.3f}")
print(f"Crossover pressure p*: {760*q_star:.0f} Torr")
print(f"Average exponent, two decades: {average_n:.3f}")
print(f"Decade exponents, low then high: {decade_n[0]:.3f}, {decade_n[1]:.3f}")
print(f"Langmuir K: {K_lang:.3f} per 760 Torr")
print(f"Langmuir decade exponents: {lang_n[0]:.3f}, {lang_n[1]:.3f}")
print(f"Largest dn/dlnp from curve: {curvature.max():.4f}")
print(f"Power-law misfit in ln R: {misfit:.4f}; bound {misfit_bound:.4f}")
print(f"Fit to simulated rates: a={fit_a:.4f}, b={fit_b:.4f} nm/min")
print(f"Inputs: D0={D0:.2f} eV, vibration={vib_cm:.0f}/cm, B={B_cm:.2f}/cm")
print(f"Gas dissociation constant: {gas_K(T)/101325:.2e} atm")
print(f"Dissociation enthalpy: {enthalpy:.3f} eV")
print(f"Apparent energy of gas-atom flux: {E_flux:.3f} eV")
print(f"Oxide density: {density:.1f} g/cm3, {N_oxide:.2e} SiO2/cm3")
print(f"Recombination coefficient (rough): {k_rec:.0e} cm6/s")
for i in (0, 2):
    print(f"p={pressures[i]:.1f} Torr: O pressure {p_atom[i]*760/101325:.2e} Torr")
    print(f"  atom flux {flux[i]:.2e}, demand {demand[i]:.2e} /(cm2 s)")
    print(f"  demand/flux {demand[i]/flux[i]:.2e}, gas column {column_m[i]:.2e} m")
print(f"Molecular activation energy: {E_mol:.2f} eV")
for E_atom in (E_low, E_flux):
    print(f"E_at={E_atom:.2f} eV: n(T-100 K)={n_T(T-100,E_atom):.3f}, "
          f"n(T+100 K)={n_T(T+100,E_atom):.3f}")
print(f"Film {thickness:.0f} nm, parabolic constant {B_par:.0f} nm2/min")
print(f"O2 drop at 7.6, 760 Torr: {100*(1-fractions[0]):.2f}, "
      f"{100*(1-fractions[2]):.2f} %")
print(f"Average exponent with O2 drop: {film_n:.3f}")
print(f"phi at 760, 7.6 Torr: {phi_example:.2f}, {phi_example/np.sqrt(qs[0]):.2f}")
print(f"Atom pool/equilibrium at 7.6 Torr: {y_low:.3f}")
print(f"Atomic-channel exponent at 7.6 Torr: {1/(1+y_low**2):.3f}")
print(f"Average exponent with finite exchange: {slow_n:.3f}")
print(f"Water {water_torr:.4f} Torr; wet rate {wet_rate:.1f} nm/min at 760 Torr")
print(f"Water growth {water_growth:.1e} nm/min; average exponent {water_n:.4f}")
print("success")
```

Output:

```
Temperature: 1173.15 K = 900 C
Molecular, atomic rate at 760 Torr: 0.20, 0.10 nm/min
p=7.6 Torr: molecular 0.0020, atomic 0.0100, total 0.0120 nm/min
  molecular share 0.167, exponent 0.583
p=76.0 Torr: molecular 0.0200, atomic 0.0316, total 0.0516 nm/min
  molecular share 0.387, exponent 0.694
p=760.0 Torr: molecular 0.2000, atomic 0.1000, total 0.3000 nm/min
  molecular share 0.667, exponent 0.833
Crossover pressure p*: 190 Torr
Average exponent, two decades: 0.699
Decade exponents, low then high: 0.634, 0.764
Langmuir K: 3.125 per 760 Torr
Langmuir decade exponents: 0.895, 0.503
Largest dn/dlnp from curve: 0.0625
Power-law misfit in ln R: 0.0753; bound 0.0828
Fit to simulated rates: a=0.2000, b=0.1000 nm/min
Inputs: D0=5.12 eV, vibration=1580/cm, B=1.44/cm
Gas dissociation constant: 1.88e-16 atm
Dissociation enthalpy: 5.256 eV
Apparent energy of gas-atom flux: 2.577 eV
Oxide density: 2.2 g/cm3, 2.21e+22 SiO2/cm3
Recombination coefficient (rough): 1e-33 cm6/s
p=7.6 Torr: O pressure 1.04e-06 Torr
  atom flux 2.67e+14, demand 7.35e+11 /(cm2 s)
  demand/flux 2.75e-03, gas column 8.00e+05 m
p=760.0 Torr: O pressure 1.04e-05 Torr
  atom flux 2.67e+15, demand 7.35e+12 /(cm2 s)
  demand/flux 2.75e-03, gas column 8.00e+02 m
Molecular activation energy: 2.00 eV
E_at=1.50 eV: n(T-100 K)=0.779, n(T+100 K)=0.873
E_at=2.58 eV: n(T-100 K)=0.887, n(T+100 K)=0.780
Film 3 nm, parabolic constant 70 nm2/min
O2 drop at 7.6, 760 Torr: 9.69, 2.52 %
Average exponent with O2 drop: 0.707
phi at 760, 7.6 Torr: 0.01, 0.10
Atom pool/equilibrium at 7.6 Torr: 0.951
Atomic-channel exponent at 7.6 Torr: 0.525
Average exponent with finite exchange: 0.708
Water 0.0076 Torr; wet rate 3.0 nm/min at 760 Torr
Water growth 3.0e-05 nm/min; average exponent 0.6984
success
```
